# The steam limit for converting alumina to nitride in ammonia: verification in Python

```python
"""
Maximum steam pressure for Al2O3 + 2 NH3 -> 2 AlN + 3 H2O.
Result under test: w_max = K**(1/3) * a**(2/3), pressures in bar, where
a is the ammonia partial pressure, K the equilibrium constant, and the
standard pressure is 1 bar. Gases are ideal and solids pure. Nitrogen and
hydrogen from cracked ammonia are inert. Energies inside the functions are
divided by R*T. The individual standard energies are arbitrary model values;
only their reaction combination, fixed by K, affects the result.
"""
import numpy as np
import sympy as sp
from scipy.constants import R, bar
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy

K = 1.0e-6
temperature = 1500.0
thermal_energy = R * temperature / 1000.0       # kJ/mol
g_ammonia, g_steam, g_nitride = -3.0, -5.0, -4.0
g_alumina = 2*g_nitride + 3*g_steam - 2*g_ammonia + np.log(K)


def steam_limit(ammonia_pressure):
    return K**(1/3) * ammonia_pressure**(2/3)


def gibbs(extent, ammonia, steam, inert, pressure, oxide_energy=g_alumina):
    """Total Gibbs energy / RT, with one mole of each solid at extent zero."""
    gas = np.array([ammonia - 2*extent, steam + 3*extent, inert])
    standard = np.array([g_ammonia, g_steam, 0.0])
    partial = gas * pressure / gas.sum()
    gas_energy = np.sum(gas*standard + xlogy(gas, partial))
    return (gas_energy + (1-extent)*oxide_energy
            + (1+2*extent)*g_nitride)


def equilibrium(steam_start, pressure):
    """Minimize G for one mole of ammonia and a given amount of steam."""
    lower = -min(steam_start/3, 0.5)
    found = minimize_scalar(
        lambda x: gibbs(x, 1.0, steam_start, 0.0, pressure),
        bounds=(lower, 0.5), method="bounded",
        options={"xatol": 1e-12})
    assert found.success
    x = found.x
    total = 1 + steam_start + x
    return x, pressure*(1-2*x)/total, pressure*(steam_start+3*x)/total


def numerical_threshold(ammonia, inert=0.0, oxide_energy=g_alumina):
    """Steam pressure at which the finite-difference slope of G vanishes."""
    def slope(log_steam):
        steam = np.exp(log_steam)
        step = 1e-4 * steam
        pressure = ammonia + steam + inert
        upper = gibbs(step, ammonia, steam, inert, pressure, oxide_energy)
        lower = gibbs(-step, ammonia, steam, inert, pressure, oxide_energy)
        return (upper-lower) / (2*step)
    low, high = np.log(1e-4), np.log(1.0)
    assert slope(low) < 0 < slope(high)
    return np.exp(brentq(slope, low, high))


# Element balance: columns are alumina, ammonia, nitride and steam.
elements = sp.Matrix([[2, 0, -1, 0], [3, 0, 0, -1],
                      [0, 1, -1, 0], [0, 3, 0, -2]])
null_vectors = elements.nullspace()
assert len(null_vectors) == 1
coefficients = null_vectors[0] / null_vectors[0][0]
assert list(coefficients) == [1, 2, 2, 3]

# Closed mixtures reach the same law from dry and from wet starting gas.
directions = []
for total_pressure in (0.1, 1.0, 10.0):
    for initial_steam in (0.0, 0.1):
        x, ammonia_eq, steam_eq = equilibrium(initial_steam, total_pressure)
        directions.append(np.sign(x))
        assert np.isclose(steam_eq, steam_limit(ammonia_eq), rtol=1e-4)
assert 1 in directions and -1 in directions

# Direct thresholds at prescribed ammonia pressures.
ammonia_cases = (0.1, 1.0, 10.0)
thresholds = [numerical_threshold(a) for a in ammonia_cases]
for a, threshold in zip(ammonia_cases, thresholds):
    assert np.isclose(threshold, steam_limit(a), rtol=1e-5)

# Cracking: count the gas molecules explicitly at one bar dry pressure.
cracked = 0.9
ammonia_left = 1 - cracked
inert_made = cracked/2 + 3*cracked/2
dry_total = ammonia_left + inert_made
ammonia_cracked = ammonia_left / dry_total
cracked_threshold = numerical_threshold(
    ammonia_cracked, inert_made/dry_total)
cracking_factor = ((1-cracked)/(1+cracked))**(2/3)
assert np.isclose(cracked_threshold/thresholds[1], cracking_factor, rtol=1e-5)

# Raising the reaction Gibbs energy lowers the oxide's standard energy here.
energy_rise = 10.0                            # kJ/mol
shifted_threshold = numerical_threshold(
    1.0, oxide_energy=g_alumina-energy_rise/thermal_energy)
energy_factor = np.exp(-energy_rise/(3*thermal_energy))
assert np.isclose(shifted_threshold/thresholds[1], energy_factor, rtol=1e-5)

# Dry feed: compare the utilization equation with direct minimization.
feed_pressure = 1.0


def utilization_balance(u):
    return feed_pressure*(1.5*u)**3/((1-u)**2*(1+u/2)) - K


utilization = brentq(utilization_balance, 1e-8, 0.5, xtol=1e-14)
feed_extent, outlet_ammonia, outlet_steam = equilibrium(0.0, feed_pressure)
assert np.isclose(utilization, 2*feed_extent, rtol=1e-4)
small_utilization = (2/3)*(K/feed_pressure)**(1/3)
assert np.isclose(small_utilization, utilization, rtol=0.02)
ammonia_needed = 2/utilization

# Oxynitride: compare grand potentials of the three solids, per two Al atoms.
nitrided_fraction = 0.2
stabilization = 0.12


def stable_phases(delta, hydrogen_potential):
    """Scan steam at one bar ammonia; phases 0,1,2: oxide, oxynitride, AlN."""
    steam = np.exp(np.linspace(np.log(0.005), np.log(0.02), 200001))
    mu_oxygen = g_steam + np.log(steam) - 2*hydrogen_potential
    mu_nitrogen = g_ammonia - 3*hydrogen_potential
    y = nitrided_fraction
    middle_energy = (1-y)*g_alumina + 2*y*g_nitride - delta
    potentials = np.array([
        g_alumina - 3*mu_oxygen,
        middle_energy - 3*(1-y)*mu_oxygen - 2*y*mu_nitrogen,
        2*g_nitride - 2*mu_nitrogen + 0*steam])
    phase = np.argmin(potentials, axis=0)
    changes = np.flatnonzero(np.diff(phase))
    sequence = [int(phase[0])] + [int(phase[i+1]) for i in changes]
    return sequence, np.sqrt(steam[changes]*steam[changes+1])


completion_formula = steam_limit(1.0)*np.exp(
    -stabilization/(3*(1-nitrided_fraction)))
onset_formula = steam_limit(1.0)*np.exp(
    stabilization/(3*nitrided_fraction))
for hydrogen_potential in (-2.0, 1.5):
    sequence, borders = stable_phases(stabilization, hydrogen_potential)
    assert sequence == [2, 1, 0]
    assert np.allclose(borders, [completion_formula, onset_formula],
                       rtol=2e-5)               # scan spacing is 7e-6
    sequence_direct, border_direct = stable_phases(
        -stabilization, hydrogen_potential)
    assert sequence_direct == [2, 0]
    assert np.allclose(border_direct, [steam_limit(1.0)], rtol=2e-5)

print("Coefficients Al2O3, NH3, AlN, H2O:", list(coefficients))
print(f"Model equilibrium constant K: {K:.1e} (dimensionless)")
print(f"Cube root of K: {K**(1/3):.5f} (dimensionless)")
print(f"Model temperature: {temperature:.0f} K")
print(f"Thermal energy RT: {thermal_energy:.3f} kJ/mol")
print(f"Reaction Gibbs energy: {-thermal_energy*np.log(K):.2f} kJ/mol")
for a, threshold in zip(ammonia_cases, thresholds):
    print(f"Ammonia pressure: {a:.1f} bar")
    print(f"  maximum steam pressure: {threshold:.6f} bar")
    print(f"  steam/ammonia ratio at limit: {threshold/a:.6f}")
print(f"Steam limit at 1 bar ammonia: {thresholds[1]*bar:.1f} Pa")
print(f"Cracked ammonia fraction: {cracked:.2f}")
print(f"Surviving ammonia, 1 bar dry gas: {ammonia_cracked:.6f} bar")
print(f"Steam limit after cracking: {cracked_threshold:.6f} bar")
print(f"Cracking factor on steam limit: {cracking_factor:.5f}")
print(f"Rise in reaction Gibbs energy: {energy_rise:.1f} kJ/mol")
print(f"Factor on steam limit from rise: {energy_factor:.5f}")
print(f"Steam limit after energy rise: {shifted_threshold:.6f} bar")
print(f"Dry feed total pressure: {feed_pressure:.1f} bar")
print(f"Largest ammonia utilization: {utilization:.6f}")
print(f"Small-utilization estimate: {small_utilization:.6f}")
print(f"Outlet ammonia pressure: {outlet_ammonia:.6f} bar")
print(f"Outlet steam pressure: {outlet_steam:.6f} bar")
print(f"Minimum ammonia feed: {ammonia_needed:.2f} mol per mol Al2O3")
print(f"Oxynitride nitrided fraction y: {nitrided_fraction:.2f}")
print(f"Oxynitride stabilization / RT: {stabilization:.2f}")
print(f"Oxynitride stabilization: {stabilization*thermal_energy:.3f} kJ/mol")
print(f"Steam limit for AlN end product: {borders[0]:.6f} bar")
print(f"Steam limit for oxynitride onset: {borders[1]:.6f} bar")
print("all tests passed")
```

Running it gives:

```
Coefficients Al2O3, NH3, AlN, H2O: [1, 2, 2, 3]
Model equilibrium constant K: 1.0e-06 (dimensionless)
Cube root of K: 0.01000 (dimensionless)
Model temperature: 1500 K
Thermal energy RT: 12.472 kJ/mol
Reaction Gibbs energy: 172.30 kJ/mol
Ammonia pressure: 0.1 bar
  maximum steam pressure: 0.002154 bar
  steam/ammonia ratio at limit: 0.021544
Ammonia pressure: 1.0 bar
  maximum steam pressure: 0.010000 bar
  steam/ammonia ratio at limit: 0.010000
Ammonia pressure: 10.0 bar
  maximum steam pressure: 0.046416 bar
  steam/ammonia ratio at limit: 0.004642
Steam limit at 1 bar ammonia: 1000.0 Pa
Cracked ammonia fraction: 0.90
Surviving ammonia, 1 bar dry gas: 0.052632 bar
Steam limit after cracking: 0.001404 bar
Cracking factor on steam limit: 0.14044
Rise in reaction Gibbs energy: 10.0 kJ/mol
Factor on steam limit from rise: 0.76546
Steam limit after energy rise: 0.007655 bar
Dry feed total pressure: 1.0 bar
Largest ammonia utilization: 0.006644
Small-utilization estimate: 0.006667
Outlet ammonia pressure: 0.990066 bar
Outlet steam pressure: 0.009934 bar
Minimum ammonia feed: 301.00 mol per mol Al2O3
Oxynitride nitrided fraction y: 0.20
Oxynitride stabilization / RT: 0.12
Oxynitride stabilization: 1.497 kJ/mol
Steam limit for AlN end product: 0.009512 bar
Steam limit for oxynitride onset: 0.012214 bar
all tests passed
```
